# Choosing the gate width for two-gate luminescence lifetime thermometry: a program that tests the result

```python
"""Two-gate lifetime measurement: which gate width gives least shot noise?

Result under test: for a background-free decay exp(-t/tau) counted in the
gates [0,T] and [T,2T], the estimate T/ln(D0/D1) has relative error
    sqrt(F(x)/N),  F(x) = (1+exp(x)) / (x^2 (1-exp(-x))),  x = T/tau,
with its only minimum at the root of (x-2) sinh(x) = x, near x = 2.43.
N  : mean number of photons detected over the complete decay (held fixed)
D0, D1 : counts in the first and second gate
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import poisson

NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)


def integrate_gates(rate, width):
    """Integrate a rate function over the two contiguous gates."""
    counts = []
    for gate in (0, 1):
        times = width * (gate + 0.5 * (NODES + 1))
        counts.append(0.5 * width * np.dot(WEIGHTS, rate(times)))
    return np.array(counts)


def gate_counts(total, tau, width, period=None):
    """Mean counts; a finite period adds the afterglow of 60 earlier pulses."""
    ages = np.array([0.0]) if period is None else period * np.arange(61)

    def rate(times):
        return total / tau * np.exp(-(times[:, None] + ages) / tau).sum(axis=1)
    return integrate_gates(rate, width)


def fisher_error(x, period=None):
    """Relative lifetime error for N = 1, tau = 1, unknown amplitude."""
    step = 1e-4
    mean = gate_counts(1.0, 1.0, x, period)
    d_amp = (gate_counts(1 + step, 1.0, x, period)
             - gate_counts(1 - step, 1.0, x, period)) / (2 * step)
    d_tau = (gate_counts(1.0, 1 + step, x, period)
             - gate_counts(1.0, 1 - step, x, period)) / (2 * step)
    jac = np.column_stack([d_amp, d_tau])
    fisher = jac.T @ (jac / mean[:, None])
    return np.sqrt(np.linalg.inv(fisher)[1, 1])


def formula_error(x):
    return np.sqrt((1 + np.exp(x)) / (x**2 * (1 - np.exp(-x))))


def minimum(function, low, high):
    res = minimize_scalar(function, bounds=(low, high), method="bounded",
                          options={"xatol": 1e-8})
    return res.x


# Error formula, its slope, and the location and uniqueness of the minimum
for x in (0.5, 1.0, 2.0, 3.0, 5.0):
    assert abs(fisher_error(x) / formula_error(x) - 1) < 1e-5
    h = 1e-3
    slope = 2 * np.log(fisher_error(x + h) / fisher_error(x - h)) / (2 * h)
    derived = ((x - 2) * np.sinh(x) - x) / (x * np.sinh(x))
    assert abs(slope - derived) < 1e-4
x_best = minimum(fisher_error, 1.0, 5.0)
x_root = brentq(lambda x: (x - 2) * np.sinh(x) - x, 2.0, 4.0)
assert abs(x_best - x_root) < 1e-4
assert abs(x_best - 2.43) < 0.005
scan = np.array([fisher_error(x) for x in np.linspace(0.2, 10, 200)])
assert np.count_nonzero(np.diff(np.sign(np.diff(scan)))) == 1
best_error = fisher_error(x_best)

# Other budgets: fixed counts inside the gates; fixed total time with
# period 2T and fixed pulse energy
x_counts = minimum(lambda x: fisher_error(x)
                   * np.sqrt(gate_counts(1, 1, x).sum()), 1.0, 5.0)
x_time = minimum(lambda x: fisher_error(x, 2 * x) * np.sqrt(x), 0.8, 4.0)
assert abs(x_counts - brentq(lambda x: x * np.tanh(x / 2) - 2, 1, 5)) < 1e-4
assert abs(x_time - brentq(lambda x: x * np.tanh(x / 2) - 1, 0.8, 4)) < 1e-4


def exact_poisson(x, total):
    """RMS error and bias, summed within nine standard deviations of each mean."""
    supports, probs = [], []
    for mean in gate_counts(total, 1.0, x):
        spread = 9 * np.sqrt(mean)
        n = np.arange(max(1, int(mean - spread)), int(mean + spread) + 2)
        p = poisson.pmf(n, mean)
        supports.append(n)
        probs.append(p / p.sum())
    assert supports[0][0] > supports[1][-1]
    logs = np.log(supports[0])[:, None] - np.log(supports[1])[None, :]
    deviation = x / logs - 1
    rms = np.sqrt(probs[0] @ deviation**2 @ probs[1])
    return rms, probs[0] @ deviation @ probs[1]


finite = {}
for total in (1000, 10000):
    x_opt = minimum(lambda x: exact_poisson(x, total)[0], 1.8, 3.2)
    finite[total] = (x_opt, *exact_poisson(x_root, total))
shift_small, shift_large = (finite[n][0] - x_root for n in (1000, 10000))
assert abs(shift_large) < 0.02
assert 7 < shift_small / shift_large < 14
assert abs(finite[10000][1] * 100 / best_error - 1) < 0.01

# Photon-by-photon simulation with a fixed photon number in each record
rng = np.random.default_rng(12345)
photons, widths = 10000, (1.0, x_root, 4.0)
estimates, arrival_means = {w: [] for w in widths}, []
for _ in range(30):
    times = rng.exponential(1.0, (100, photons))
    arrival_means.extend(times.mean(axis=1))
    for w in widths:
        first = (times < w).sum(axis=1)
        second = (times < 2 * w).sum(axis=1) - first
        estimates[w].extend(w / np.log(first / second))
simulated = {w: np.std(estimates[w]) * np.sqrt(photons) for w in widths}
for w in widths:  # 3000 records fix a standard deviation to about 1.3 percent
    assert abs(simulated[w] / formula_error(w) - 1) < 0.06
full_record = np.std(arrival_means) * np.sqrt(photons)
assert abs(full_record - 1) < 0.06

# A pulse-energy fluctuation shared by both gates cancels in the ratio
energy = np.clip(rng.normal(1.0, 0.1, 200000), 0.5, 1.5)
m0, m1 = gate_counts(photons, 1.0, x_root)
noisy = x_root / np.log(rng.poisson(m0 * energy) / rng.poisson(m1 * energy))
jitter_error = np.std(noisy) * np.sqrt(photons)
assert abs(jitter_error / best_error - 1) < 0.03

# Gate widths for which the error stays within 10 percent of the minimum
x_low = brentq(lambda x: formula_error(x) - 1.1 * best_error, 0.5, x_root)
x_high = brentq(lambda x: formula_error(x) - 1.1 * best_error, x_root, 8)
for edge in (x_low, x_high):
    assert abs(fisher_error(edge) / best_error - 1.1) < 1e-4

# Worked example: ruby fibre tip near 350 K, rough typical values
tau = 3.0e-3               # s
sensitivity = 0.003        # fractional lifetime decrease per kelvin
temperature = 350.0        # K
per_pulse, pulses, period = 1000, 1000, 30e-3
gate = round(x_root * tau * 1e3, 1) * 1e-3
counts = gate_counts(per_pulse, tau, gate)
pooled_error = fisher_error(gate / tau) / np.sqrt(per_pulse * pulses)
glow = gate_counts(per_pulse, tau, gate, period)
assert abs(glow[0] / glow[1] / (counts[0] / counts[1]) - 1) < 1e-10


def temperature_bias(measured):
    """Temperature reading minus truth; longer lifetime reads as colder."""
    apparent = gate / np.log(measured[0] / measured[1])
    return -(apparent / tau - 1) / sensitivity


assert abs(temperature_bias(counts)) < 1e-8
dark_rate, dead_time = 20.0, 10e-9
bias_dark = temperature_bias(counts + dark_rate * gate)


def dead_rate(times):
    true_rate = per_pulse / tau * np.exp(-times / tau)
    return true_rate / (1 + true_rate * dead_time)


bias_dead = temperature_bias(integrate_gates(dead_rate, gate))
fast_fraction, fast_tau = 0.01, 1.0e-3
mixed = (gate_counts(per_pulse * (1 - fast_fraction), tau, gate)
         + gate_counts(per_pulse * fast_fraction, fast_tau, gate))
bias_fast = temperature_bias(mixed)
assert bias_dark < 0 and bias_dead < 0 and bias_fast > 0

wavelength, band = 694e-9, 20e-9
core_radius, aperture, efficiency = 0.2e-3, 0.2, 0.1
exponent = const.h * const.c / (wavelength * const.k * temperature)
radiance = 2 * const.c / wavelength**4 / np.expm1(exponent)
thermal_rate = (radiance * band * np.pi * core_radius**2
                * np.pi * aperture**2 * efficiency)
assert thermal_rate < 1e-3 * dark_rate

print("Error coefficient = relative lifetime error * sqrt(N), dimensionless")
for x in (0.5, 1.0, 1.5, 2.0, 2.5, 3.0, 4.0, 5.0):
    print(f"  T/tau = {x:.1f}: coefficient {fisher_error(x):.4f}")
print(f"Optimum T/tau, numerical minimum: {x_best:.5f}")
print(f"Optimum T/tau, root of equation: {x_root:.5f}")
print(f"Coefficient at optimum: {best_error:.4f}")
print(f"Photon efficiency against full record: {1 / best_error**2:.4f}")
print(f"T/tau within 10 percent of minimum: {x_low:.3f} to {x_high:.3f}")
print(f"Optimum T/tau, fixed counts in gates: {x_counts:.4f}")
print(f"Optimum T/tau, fixed time and pulse energy, period 2T: {x_time:.4f}")
for total, (x_opt, rms, bias) in finite.items():
    print(f"N = {total}: exact-sum optimum T/tau {x_opt:.4f}")
    print(f"  at x = {x_root:.3f}: rms*sqrt(N) {rms * total**0.5:.4f}, "
          f"relative bias {bias:.2e}")
for w in widths:
    print(f"Simulated coefficient at T/tau = {w:.3f}: {simulated[w]:.3f}")
print(f"Simulated coefficient, mean arrival time: {full_record:.3f}")
print(f"Coefficient with 10 percent energy jitter: {jitter_error:.3f}")
print(f"Example lifetime: {tau * 1e3:.1f} ms at {temperature:.0f} K")
print(f"Lifetime decrease: {sensitivity * 100:.1f} percent per K")
print(f"Photons per pulse {per_pulse}, pulses {pulses}, "
      f"period {period * 1e3:.0f} ms")
print(f"Total recording time: {pulses * period:.0f} s")
print(f"Gate width: {gate * 1e3:.1f} ms, T/tau = {gate / tau:.4f}")
print(f"Mean counts per pulse: D0 {counts[0]:.2f}, D1 {counts[1]:.2f}")
print(f"Pooled relative lifetime error: {pooled_error * 100:.4f} percent")
print(f"Pooled lifetime error: {pooled_error * tau * 1e6:.2f} us")
print(f"Pooled temperature error: {pooled_error / sensitivity:.3f} K")
single = pooled_error * np.sqrt(pulses) / sensitivity
print(f"Single-pulse temperature error: {single:.1f} K")
print(f"Lifetimes served within 10 percent: {gate / x_high * 1e3:.2f} to "
      f"{gate / x_low * 1e3:.2f} ms")
print(f"Bias, dark counts {dark_rate:.0f} per s: {bias_dark:.3f} K")
print(f"Bias, dead time {dead_time * 1e9:.0f} ns: {bias_dead:.3f} K")
print(f"Bias, {fast_fraction * 100:.0f} percent of photons with "
      f"{fast_tau * 1e3:.0f} ms lifetime: {bias_fast:.3f} K")
print(f"Fibre: core radius {core_radius * 1e3:.1f} mm, NA {aperture:.1f}, "
      f"band {band * 1e9:.0f} nm, efficiency {efficiency:.1f}")
print(f"Thermal count rate at {wavelength * 1e9:.0f} nm: "
      f"{thermal_rate:.1e} per s")
print("all assertions hold")
```

It prints:

```
Error coefficient = relative lifetime error * sqrt(N), dimensionless
  T/tau = 0.5: coefficient 5.1891
  T/tau = 1.0: coefficient 2.4253
  T/tau = 1.5: coefficient 1.7709
  T/tau = 2.0: coefficient 1.5574
  T/tau = 2.5: coefficient 1.5159
  T/tau = 3.0: coefficient 1.5702
  T/tau = 4.0: coefficient 1.8814
  T/tau = 5.0: coefficient 2.4530
Optimum T/tau, numerical minimum: 2.43095
Optimum T/tau, root of equation: 2.43095
Coefficient at optimum: 1.5149
Photon efficiency against full record: 0.4357
T/tau within 10 percent of minimum: 1.677 to 3.406
Optimum T/tau, fixed counts in gates: 2.3994
Optimum T/tau, fixed time and pulse energy, period 2T: 1.5434
N = 1000: exact-sum optimum T/tau 2.4302
  at x = 2.431: rms*sqrt(N) 1.5208, relative bias -4.66e-05
N = 10000: exact-sum optimum T/tau 2.4309
  at x = 2.431: rms*sqrt(N) 1.5155, relative bias -4.38e-06
Simulated coefficient at T/tau = 1.000: 2.476
Simulated coefficient at T/tau = 2.431: 1.504
Simulated coefficient at T/tau = 4.000: 1.897
Simulated coefficient, mean arrival time: 1.015
Coefficient with 10 percent energy jitter: 1.523
Example lifetime: 3.0 ms at 350 K
Lifetime decrease: 0.3 percent per K
Photons per pulse 1000, pulses 1000, period 30 ms
Total recording time: 30 s
Gate width: 7.3 ms, T/tau = 2.4333
Mean counts per pulse: D0 912.26, D1 80.04
Pooled relative lifetime error: 0.1515 percent
Pooled lifetime error: 4.54 us
Pooled temperature error: 0.505 K
Single-pulse temperature error: 16.0 K
Lifetimes served within 10 percent: 2.14 to 4.35 ms
Bias, dark counts 20 per s: -0.228 K
Bias, dead time 10 ns: -0.226 K
Bias, 1 percent of photons with 1 ms lifetime: 1.489 K
Fibre: core radius 0.2 mm, NA 0.2, band 20 nm, efficiency 0.1
Thermal count rate at 694 nm: 1.5e-09 per s
all assertions hold
```
